Dear Marta,

In the model I propose for your nickel contact film under 1 MeV electrons, a displaced atom and the vacancy it leaves behind each walk until they reach a sink or a partner of the opposite kind. Two populations and a count of jumps are enough to obtain the steady state, its two limits and the whole crossover between them.

\textbf{The model.} Let $C_i$ and $C_v$ be the numbers of interstitials and vacancies per lattice site. The beam creates $K_0$ free pairs per site and second. An interstitial jumps $\nu_i$ times per second and a vacancy $\nu_v$ times. I make four premises.
\begin{itemize}
\item Each jump of either defect ends at a sink with the same probability $s$.
\item Each jump of an interstitial ends in recombination with probability $zC_v$, and each jump of a vacancy with probability $zC_i$.
\item Both populations are uniform, the sinks do not change, and thermally created defects are left out.
\item The jump rates are $\nu_i=\nu_0 e^{-E_i/k_BT}$ and $\nu_v=\nu_0 e^{-E_v/k_BT}$, with migration energies $E_i<E_v$, while $K_0$, $s$, $z$ and $\nu_0$ do not depend on temperature.
\end{itemize}
Interstitial jumps cause $\nu_iC_i\,zC_v$ recombinations per site and second, and vacancy jumps cause $\nu_vC_v\,zC_i$. Adding the two gives
\begin{equation}
\begin{aligned}
\frac{dC_i}{dt}&=K_0-z(\nu_i+\nu_v)C_iC_v-s\nu_iC_i,\\
\frac{dC_v}{dt}&=K_0-z(\nu_i+\nu_v)C_iC_v-s\nu_vC_v .
\end{aligned}
\label{eq:model}
\end{equation}

\textbf{The steady state.} Set both derivatives to zero and subtract the two lines. The production and recombination terms cancel, and what remains is $\nu_iC_i=\nu_vC_v$. Call this common value $J$: it is the number of jumps per site and second made by either population. The slow vacancies are therefore more numerous than the fast interstitials by the factor $\nu_i/\nu_v$, and the two populations make equally many jumps.

Insert $C_i=J/\nu_i$ and $C_v=J/\nu_v$ into either line, and define the time $\tau=1/\nu_i+1/\nu_v$. The balance becomes
\begin{equation}
z\tau J^2+sJ-K_0=0 .
\label{eq:quadratic}
\end{equation}
The product of its roots is negative, so there is one positive root:
\begin{equation}
J=\frac{s}{2z\tau}\,(w-1)=\frac{2K_0}{s(1+w)},\qquad
w=\sqrt{1+\frac{4K_0z\tau}{s^2}} .
\label{eq:J}
\end{equation}
The share of defects that end at sinks is $y=sJ/K_0=2/(1+w)$. A simple case is $w=3$, which needs $K_0=2s^2/(z\tau)$: half of the defects then reach sinks and half recombine.

\textbf{The general statement.} For uncorrelated jumps of length $b$ in a cubic crystal, the defect diffusion coefficients are $D_i=b^2\nu_i/6$ and $D_v=b^2\nu_v/6$. Equations~\eqref{eq:model} then take the usual form, with loss terms $K_{iv}C_iC_v$ and $k^2DC$, if one identifies
\begin{equation}
k^2=\frac{6s}{b^2},\qquad K_{iv}=z(\nu_i+\nu_v)=\frac{6z}{b^2}(D_i+D_v).
\label{eq:map}
\end{equation}
Multiplying \eqref{eq:J} by $b^2/6$ and using \eqref{eq:map} gives
\begin{equation}
D_iC_i=D_vC_v=\frac{k^2D_iD_v}{2K_{iv}}
\left[\sqrt{1+\frac{4K_0K_{iv}}{k^4D_iD_v}}-1\right].
\label{eq:general}
\end{equation}
This is the steady state of the general rate equations with equal sink strength $k^2$ for both defects. It follows from those equations for any positive $K_{iv}$. The jump model adds one piece of information, namely that $K_{iv}$ is proportional to $D_i+D_v$.

Let each defect jump move one atom by $b$, again without correlation, and take one atom per site. An atom then jumps $2J$ times per second, and the radiation-enhanced diffusion coefficient is
\begin{equation}
D_{\rm rad}=D_iC_i+D_vC_v=\frac{b^2J}{3} .
\label{eq:Drad}
\end{equation}

\textbf{The two limits.} When sinks dominate, $w\to1$ and
\begin{equation}
J\to\frac{K_0}{s},\qquad D_{\rm rad}\to\frac{2K_0}{k^2} .
\label{eq:sink}
\end{equation}
The result is linear in $K_0$ and contains no jump rate, so it does not depend on temperature. A faster defect makes its jumps sooner, but it makes the same mean number $1/s$ of them before it is lost.

When recombination dominates, $w\to\infty$ and
\begin{equation}
J\to\sqrt{\frac{K_0}{z\tau}},\qquad
D_{\rm rad}\to2\sqrt{\frac{K_0D_iD_v}{K_{iv}}} .
\label{eq:rec}
\end{equation}
This grows as $K_0^{1/2}$. For $\nu_v\ll\nu_i$ the time $\tau$ tends to $1/\nu_v$, so $J$ varies as $\nu_v^{1/2}$ and its activation energy is $E_v/2$. The interstitial energy drops out because $K_{iv}$ carries the factor $D_i+D_v$. With a temperature-independent $K_{iv}$, \eqref{eq:rec} would give $(E_i+E_v)/2$ instead.

\textbf{Between the limits.} You can measure two slopes: the beam exponent $n=d\ln J/d\ln K_0$ at fixed temperature, and the apparent activation energy $E_a=-d\ln J/d(1/k_BT)$ at fixed beam. Write $\eta=w^2-1=4K_0z\tau/s^2$. Differentiating $2/(1+w)$ gives
\begin{equation}
\frac{d\ln y}{d\ln\eta}=-\frac{\eta}{2w(1+w)}=-\frac12\left(1-\frac1w\right).
\label{eq:dlny}
\end{equation}
Since $J=K_0y/s$ and $\eta$ is proportional to $K_0\tau$, the slopes are
\begin{equation}
n=\frac12\left(1+\frac1w\right),\qquad
E_a=\frac12\left(1-\frac1w\right)\bar E,\qquad
\bar E=\frac{\nu_iE_v+\nu_vE_i}{\nu_i+\nu_v} .
\label{eq:slopes}
\end{equation}
Here $\bar E$ is the logarithmic derivative of $\tau$ with respect to $1/k_BT$, and it tends to $E_v$ for $\nu_v\ll\nu_i$. Eliminating $w$ leaves two relations that hold across the whole crossover:
\begin{equation}
\bar E=\frac{E_a}{1-n}\quad(n<1),\qquad y=2-\frac1n .
\label{eq:use}
\end{equation}
You therefore need not reach the recombination limit to find the vacancy migration energy, and the beam exponent by itself tells you which share of the defects ends at sinks. Take made-up readings $n=$ 0.7 and $E_a=$ 0.33 eV at the same temperature and beam. They give $\bar E=$ 1.10 eV and a sink share of 57.1 percent.

\textbf{Numbers.} The following parameters are assumed, so the results belong to a model metal film and are not data for nickel. I take $K_0=$ 0.0001 pairs per site and second, $s=$ 0.0001, $z=$ 10, $\nu_0=$ 10 jumps per picosecond, $E_i=$ 0.15 eV, $E_v=$ 1.0 eV and $b=$ 2.5 \AA. For three chosen temperatures, \eqref{eq:J}, \eqref{eq:Drad} and \eqref{eq:slopes} give the following values.

\begin{center}
\begin{tabular}{lccc}
\hline
$T$ (K) & 400 & 600 & 900\\
\hline
sink share $y$ (percent) & 0.500 & 46.3 & 99.6\\
$J$ (jumps per site and second) & 0.00500 & 0.463 & 0.996\\
$D_{\rm rad}$ (\AA$^2$/s) & 0.0104 & 0.964 & 2.08\\
beam exponent $n$ & 0.501 & 0.650 & 0.996\\
$E_a$ (meV) & 499 & 350 & 3.93\\
\hline
\end{tabular}
\end{center}

The first column is close to the recombination limit: $n$ is near $1/2$ and $E_a$ is near $E_v/2$. The last column is close to the sink limit, where \eqref{eq:sink} sets a ceiling of 2.08 \AA$^2$/s for $D_{\rm rad}$. The middle column lies in the crossover. At 600 K, equal shares for sinks and recombination would need 0.797 times the assumed production rate.

Two premises can be checked with the same numbers. At 400 K the recombination probability per interstitial jump, $zC_v$, is 0.0199, which is below one, as a probability must be. At all three temperatures $\bar E$ agrees with $E_v$ to better than one part in ten thousand, so the limit $\nu_v\ll\nu_i$ serves for reading $E_v$ from \eqref{eq:use} in this model.

\textbf{How long to wait.} A steady-state formula applies once the populations have settled. Linearise \eqref{eq:model} about the steady state and write the deviations as $d\,\delta C/dt=-M\,\delta C$, where
\begin{equation}
M=\begin{pmatrix}
RC_v+s\nu_i & RC_i\\
RC_v & RC_i+s\nu_v
\end{pmatrix},\qquad R=z(\nu_i+\nu_v).
\label{eq:M}
\end{equation}
With the steady-state values inserted, its trace and determinant are
\begin{equation}
\operatorname{tr}M=\frac{s}{2}(\nu_i+\nu_v)(1+w),\qquad
\det M=s^2\nu_i\nu_v\,w .
\label{eq:trdet}
\end{equation}
The off-diagonal elements are both positive, so the two eigenvalues are real. Their sum and product are positive, so both are positive and small deviations die out. The two decay times are the inverse eigenvalues, and they add up to
\begin{equation}
t_s=\frac{\operatorname{tr}M}{\det M}=\frac{\tau}{s}\,\frac{1+w}{2w} .
\label{eq:wait}
\end{equation}
Each decay time is therefore shorter than $t_s$. In the model film $t_s$ is 1990 s at 400 K and 0.163 s at 600 K. The cold measurement is the one that needs patience: after each small change of the beam, wait several times $t_s$ before you take a reading.

\textbf{A test with the beam.} Raise the beam current so that $K_0$ becomes four times as large, hold the temperature, and let the populations settle. The quantity $w^2-1$ also grows fourfold, and \eqref{eq:J} predicts the ratio
\begin{equation}
\frac{J(4K_0)}{J(K_0)}=\frac{4(1+w)}{1+\sqrt{4w^2-3}} ,
\label{eq:ratio}
\end{equation}
where $w$ belongs to the original beam. The ratio runs from 4 in the sink limit to 2 in the recombination limit. For the model film it is 2.00 at 400 K, 2.33 at 600 K and 3.95 at 900 K. Because $D_{\rm rad}$ is proportional to $J$, the jump length $b$ cancels, and a ratio of two diffusion coefficients is enough to place your film between the two limits.

Yours,

Henrik